# Ramsey Fringes from Two π/2 Pulses Compared with One π Pulse: test program

```python
"""Ramsey excitation by two pi/2 pulses compared with one Rabi pi pulse.

Result under test: for short pulses separated by a dark time T, the excitation
probability is cos^2(detuning*T/2), with central FWHM 1/(2T) in hertz.
A single pi pulse of duration D has FWHM x/D, where x solves
sin^2((pi/2)*sqrt(1+x^2))/(1+x^2) = 1/2.
Symbols: detuning = drive minus atomic angular frequency (rad/s),
rabi = resonant Rabi angular frequency (rad/s), tau = length of one pi/2 pulse.
The numerical reference integrates the two-level Schroedinger equation in the
interaction picture, in the rotating-wave approximation and without decay.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def integrated_probability(detuning, rabi, pulses):
    """Excited population after pulses given as (start, stop) times."""
    state = np.array([1.0 + 0.0j, 0.0 + 0.0j])

    def derivative(time, amplitudes):
        ground, excited = amplitudes
        phase = np.exp(-1j * detuning * time)
        return [-0.5j * rabi * np.conj(phase) * excited,
                -0.5j * rabi * phase * ground]

    for start, stop in pulses:
        solution = solve_ivp(derivative, (start, stop), state,
                             method="DOP853", rtol=1e-11, atol=1e-13)
        assert solution.success
        state = solution.y[:, -1]
    return float(abs(state[1])**2)


def ramsey_formula(detuning, tau, dark):
    rabi = np.pi / (2 * tau)
    general = np.hypot(rabi, detuning)
    half_angle = general * tau / 2
    bracket = (np.cos(detuning * dark / 2) * np.cos(half_angle)
               - detuning / general * np.sin(detuning * dark / 2)
               * np.sin(half_angle))
    return 4 * (rabi / general * np.sin(half_angle) * bracket)**2


def rabi_formula(detuning, duration):
    x = detuning * duration / np.pi
    root = np.sqrt(1 + x**2)
    return (np.sin(np.pi * root / 2) / root)**2


def fwhm_hz(profile, upper):
    """FWHM of a symmetric line; upper is a detuning beyond half maximum."""
    half = brentq(lambda d: profile(d) - 0.5, 0.0, upper,
                  xtol=1e-13, rtol=1e-13)
    return half / np.pi


def ramsey_pulses(tau, dark):
    return [(0.0, tau), (tau + dark, 2 * tau + dark)]


def equatorial_time(rabi, pulses):
    """Time integral of the equatorial Bloch-vector length on resonance."""
    nodes, weights = np.polynomial.legendre.leggauss(16)
    edges = sorted({edge for pulse in pulses for edge in pulse})
    total = 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        for node, weight in zip(nodes, weights):
            time = left + (right - left) * (node + 1) / 2
            elapsed = [(a, min(b, time)) for a, b in pulses if a < time]
            p = integrated_probability(0.0, rabi, elapsed)
            length = 2 * np.sqrt(max(p * (1 - p), 0.0))
            total += weight * (right - left) / 2 * length
    return total


# Model parameters
dark = 10e-3
tau = 0.5e-3
total = dark + 2 * tau
rabi_ramsey = np.pi / (2 * tau)
rabi_single = np.pi / total
two_pulses = ramsey_pulses(tau, dark)
one_pulse = [(0.0, total)]


def ramsey_numeric(detuning):
    return integrated_probability(detuning, rabi_ramsey, two_pulses)


def rabi_numeric(detuning):
    return integrated_probability(detuning, rabi_single, one_pulse)


# Line shapes against integration, including detunings far from resonance
for hertz in (-230.0, -40.0, 0.0, 17.0, 63.0, 310.0, 700.0):
    d = 2 * np.pi * hertz
    assert abs(ramsey_numeric(d) - ramsey_formula(d, tau, dark)) < 1e-8
    assert abs(rabi_numeric(d) - rabi_formula(d, total)) < 1e-8
    merged = integrated_probability(d, rabi_ramsey, ramsey_pulses(tau, 0.0))
    assert abs(merged - rabi_formula(d, 2 * tau)) < 1e-8

# Widths from integration against the analytical predictions
corrected_time = dark + 4 * tau / np.pi
width_ramsey = fwhm_hz(ramsey_numeric, np.pi / corrected_time)
width_rabi = fwhm_hz(rabi_numeric, 1.7 * np.pi / total)
width_ideal = 1 / (2 * dark)
width_corrected = 1 / (2 * corrected_time)
x_half = brentq(lambda x: np.sin(np.pi / 2 * np.sqrt(1 + x**2))**2
                - (1 + x**2) / 2, 0.1, 1.7)
assert abs(width_ramsey / width_corrected - 1) < 1e-4
assert abs(width_rabi * total / x_half - 1) < 1e-7

# Short-pulse limit: the remaining width shift is first order in tau/dark
short_tau = dark / 1000
short_width = fwhm_hz(
    lambda d: integrated_probability(d, np.pi / (2 * short_tau),
                                     ramsey_pulses(short_tau, dark)),
    np.pi / dark)
assert abs(short_width / width_ideal - 1) < 2e-3
for d in np.array([0.3, 1.1, 2.4, 5.0]) / dark:
    numeric = integrated_probability(d, np.pi / (2 * short_tau),
                                     ramsey_pulses(short_tau, dark))
    assert abs(numeric - np.cos(d * dark / 2)**2) < 5e-3

# The corrected width should have a relative error cubic in tau/dark
errors = []
for ratio in (0.02, 0.01):
    effective = 1 + 4 * ratio / np.pi
    width = fwhm_hz(lambda d: ramsey_formula(d, ratio, 1.0),
                    np.pi / effective)
    errors.append(abs(width * 2 * effective - 1))
assert 7.0 < errors[0] / errors[1] < 9.0

# Peak curvature against the time-integrated equatorial Bloch-vector length
time_ramsey = equatorial_time(rabi_ramsey, two_pulses)
time_rabi = equatorial_time(rabi_single, one_pulse)
assert abs(time_ramsey / corrected_time - 1) < 1e-6
assert abs(time_rabi / (2 * total / np.pi) - 1) < 1e-6
for profile, effective in ((ramsey_numeric, time_ramsey),
                           (rabi_numeric, time_rabi)):
    small = 0.02 / effective
    curvature_time = 2 * np.sqrt(1 - profile(small)) / small
    assert abs(curvature_time / effective - 1) < 1e-3

# Neighbouring maxima of the two line shapes
fringe = minimize_scalar(lambda f: -ramsey_numeric(2 * np.pi * f),
                         bounds=(70, 120), method="bounded",
                         options={"xatol": 1e-5})
lobe = minimize_scalar(lambda f: -rabi_numeric(2 * np.pi * f),
                       bounds=(80, 175), method="bounded",
                       options={"xatol": 1e-5})
assert abs(fringe.x * corrected_time - 1) < 2e-3
assert -fringe.fun > 0.99
assert -lobe.fun < 0.15
assert width_ramsey < width_rabi

print(f"Dark time T: {dark*1e3:.3f} ms")
print(f"Length tau of each pi/2 pulse: {tau*1e3:.3f} ms")
print(f"Total duration T + 2 tau: {total*1e3:.3f} ms")
print(f"Ramsey Rabi frequency Omega/(2 pi): {rabi_ramsey/(2*np.pi):.3f} Hz")
print(f"Single-pulse Rabi frequency: {rabi_single/(2*np.pi):.3f} Hz")
print(f"Ideal Ramsey FWHM 1/(2T): {width_ideal:.3f} Hz")
print(f"Ideal Ramsey FWHM, angular: {2*np.pi*width_ideal:.2f} rad/s")
print(f"Ideal Ramsey fringe spacing 1/T: {1/dark:.3f} Hz")
print(f"Finite-pulse Ramsey FWHM, integrated: {width_ramsey:.4f} Hz")
print(f"Finite-pulse Ramsey FWHM, corrected formula: {width_corrected:.4f} Hz")
print(f"Half-maximum root x of pi pulse: {x_half:.6f} (dimensionless)")
print(f"FWHM of pi pulse lasting T: {x_half/dark:.3f} Hz")
print(f"FWHM of pi pulse lasting T + 2 tau: {width_rabi:.4f} Hz")
print(f"Width ratio Rabi/Ramsey, short-pulse limit: {2*x_half:.4f}")
print(f"Width ratio Rabi/Ramsey, equal total time: {width_rabi/width_ramsey:.4f}")
print(f"Equatorial time, Ramsey: {time_ramsey*1e3:.4f} ms")
print(f"Equatorial time, single pi pulse: {time_rabi*1e3:.4f} ms")
print(f"Next Ramsey maximum, detuning: {fringe.x:.2f} Hz")
print(f"Next Ramsey maximum, probability: {-fringe.fun:.5f}")
print(f"First Rabi side lobe, detuning: {lobe.x:.2f} Hz")
print(f"First Rabi side lobe, probability: {-lobe.fun:.5f}")
print(f"Cubic-error test, error ratio on halving tau/T: {errors[0]/errors[1]:.2f}")
print("Probabilities: ideal Ramsey, finite Ramsey, single pi pulse (11 ms)"
      if np.isclose(total, 11e-3) else
      "Probabilities: ideal Ramsey, finite Ramsey, single pi pulse")
for hertz in (0.0, 12.5, 25.0, 50.0):
    d = 2 * np.pi * hertz
    print(f"Detuning {hertz:.1f} Hz: {np.cos(d*dark/2)**2:.4f}, "
          f"{ramsey_numeric(d):.4f}, {rabi_numeric(d):.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Dark time T: 10.000 ms
Length tau of each pi/2 pulse: 0.500 ms
Total duration T + 2 tau: 11.000 ms
Ramsey Rabi frequency Omega/(2 pi): 500.000 Hz
Single-pulse Rabi frequency: 45.455 Hz
Ideal Ramsey FWHM 1/(2T): 50.000 Hz
Ideal Ramsey FWHM, angular: 314.16 rad/s
Ideal Ramsey fringe spacing 1/T: 100.000 Hz
Finite-pulse Ramsey FWHM, integrated: 47.0077 Hz
Finite-pulse Ramsey FWHM, corrected formula: 47.0074 Hz
Half-maximum root x of pi pulse: 0.798685 (dimensionless)
FWHM of pi pulse lasting T: 79.869 Hz
FWHM of pi pulse lasting T + 2 tau: 72.6078 Hz
Width ratio Rabi/Ramsey, short-pulse limit: 1.5974
Width ratio Rabi/Ramsey, equal total time: 1.5446
Equatorial time, Ramsey: 10.6366 ms
Equatorial time, single pi pulse: 7.0028 ms
Next Ramsey maximum, detuning: 94.02 Hz
Next Ramsey maximum, probability: 0.99994
First Rabi side lobe, detuning: 121.82 Hz
First Rabi side lobe, probability: 0.11644
Cubic-error test, error ratio on halving tau/T: 7.67
Probabilities: ideal Ramsey, finite Ramsey, single pi pulse (11 ms)
Detuning 0.0 Hz: 1.0000, 1.0000, 1.0000
Detuning 12.5 Hz: 0.8536, 0.8354, 0.9265
Detuning 25.0 Hz: 0.5000, 0.4501, 0.7306
Detuning 50.0 Hz: 0.0000, 0.0100, 0.2358
ALL CHECKS PASSED
```
